# Fieller confidence sets for an etch threshold: a numerical check

```python
"""Fieller confidence set for an etch threshold.

Result under test: for yields Y = a + b*x, x = sqrt(ion energy), the set
  (a + b*x0)^2 <= t^2 s^2 [1/n + (x0 - mean x)^2 / Sxx]
covers the zero crossing x0 = -a/b with the nominal probability, and is a
finite interval exactly when the slope b is significant at the same level.
s^2: residual variance; t: two-sided Student critical value;
Sxx: sum of squared deviations of x; g = t^2 s^2 / (b^2 Sxx).
Energies in eV, x in sqrt(eV), yields in Si atoms per ion.
"""
import numpy as np
from scipy import stats
from scipy.optimize import brentq

SLOPE, E_TH, SIGMA = 0.2, 20.0, 0.08
LEVEL, N = 0.95, 8
TCRIT = stats.t.ppf(0.5 + LEVEL / 2, N - 2)
X_TRUE = np.sqrt(E_TH)
# fixed noise pattern in units of SIGMA, shared by all example scans
PATTERN = np.array([0.6, -1.1, 0.3, 1.2, -0.8, -0.4, 1.0, -0.8])
rng = np.random.default_rng(12345)


def ideal_yield(energy):
    return SLOPE * np.maximum(np.sqrt(np.maximum(energy, 0)) - X_TRUE, 0)


def fit(x, y):
    """Least squares; y may hold many data sets along its first axis."""
    xm, ym = x.mean(), y.mean(axis=-1)
    sxx = np.sum((x - xm)**2)
    b = y @ (x - xm) / sxx
    res = y - ym[..., None] - b[..., None] * (x - xm)
    s2 = np.sum(res**2, axis=-1) / (len(x) - 2)
    return xm, ym, sxx, b, s2


def fieller(x, y):
    """Kind of set, its two finite ends (if any), and g."""
    xm, ym, sxx, b, s2 = fit(x, y)
    c = TCRIT**2 * s2
    qa, qb, qc = b**2 - c / sxx, ym * b, ym**2 - c / len(x)
    disc = qb**2 - qa * qc
    g = c / (b**2 * sxx)
    if qa < 0 and disc <= 0:
        return "whole line", -np.inf, np.inf, g
    ends = sorted([xm + (-qb - np.sqrt(disc)) / qa,
                   xm + (-qb + np.sqrt(disc)) / qa])
    return ("interval" if qa > 0 else "two rays"), ends[0], ends[1], g


def contains(result, x0):
    kind, low, high, _ = result
    if kind == "two rays":
        return x0 <= low or x0 >= high
    return low <= x0 <= high


def refit_statistic(x, y, x0):
    """Rise of the residual sum when the line is forced through zero at x0."""
    free = np.column_stack([np.ones_like(x), x - x.mean()])
    r1 = y - free @ np.linalg.lstsq(free, y, rcond=None)[0]
    d = (x - x0) / (1 + abs(x0))
    r0 = y - d * (d @ y) / (d @ d)
    return (r0 @ r0 - r1 @ r1) / (r1 @ r1 / (len(x) - 2))


def delta_interval(x, y):
    xm, ym, sxx, b, s2 = fit(x, y)
    centre = xm - ym / b
    half = TCRIT * np.sqrt(s2 * (1 / len(x) + (centre - xm)**2 / sxx)) / abs(b)
    return centre - half, centre + half


def simulate(energy, mean_yield, noise, reps=40000):
    """Coverages of Fieller and delta sets, unbounded share, selected cover."""
    x = np.sqrt(energy)
    y = mean_yield + noise * rng.standard_normal((reps, len(x)))
    xm, ym, sxx, b, s2 = fit(x, y)
    bound = TCRIT**2 * s2 * (1 / len(x) + (X_TRUE - xm)**2 / sxx)
    hit = (ym + b * (X_TRUE - xm))**2 <= bound
    lo, hi = delta_interval(x, y)
    delta_hit = (lo <= X_TRUE) & (X_TRUE <= hi)
    bounded = b**2 * sxx > TCRIT**2 * s2
    return hit.mean(), delta_hit.mean(), 1 - bounded.mean(), hit[bounded].mean()


def window(half_width):
    return np.linspace(100 - half_width, 100 + half_width, N)


def example(energy):
    return np.sqrt(energy), ideal_yield(energy) + SIGMA * PATTERN


print(f"slope {SLOPE} Si/ion/sqrt(eV), threshold {E_TH} eV, "
      f"noise {SIGMA} Si/ion")
print(f"points {N}, level {LEVEL}, Student critical value {TCRIT:.4f}")
scans = {"wide": np.array([40., 60, 80, 100, 130, 160, 200, 250]),
         "narrow": window(7.0),
         "near-threshold": np.linspace(20.5, 23.0, N)}
expected = {"wide": "interval", "narrow": "two rays",
            "near-threshold": "whole line"}
for name, energy in scans.items():
    x, y = example(energy)
    xm, ym, sxx, b, s2 = fit(x, y)
    result = fieller(x, y)
    kind, low, high, g = result
    assert kind == expected[name]
    # set membership against direct constrained refits
    for x0 in np.linspace(-30, 60, 3001):
        assert contains(result, x0) == (refit_statistic(x, y, x0) <= TCRIT**2)
    # largest refit statistic over the whole line decides the third case
    angles = np.linspace(-np.pi / 2, np.pi / 2, 4003)[1:-1]
    top = max(refit_statistic(x, y, xm + np.sqrt(sxx / N) * np.tan(q))
              for q in angles)
    total = (b**2 * sxx + N * ym**2) / s2
    assert abs(top / total - 1) < 1e-4
    # a common error of the ion-flux scale must not move the set
    scaled = fieller(x, 1.2 * y)
    assert scaled[0] == kind
    if kind != "whole line":
        assert np.allclose(scaled[1:3], [low, high], rtol=1e-8)
    print(f"[{name}] E (eV):", " ".join(f"{e:.2f}" for e in energy))
    print("  Y (Si/ion):", " ".join(f"{v:.4f}" for v in y))
    print(f"  mean x {xm:.4f} sqrt(eV), Sxx {sxx:.4f} eV, "
          f"mean Y {ym:.4f} Si/ion")
    print(f"  b {b:.4f} Si/ion/sqrt(eV), a {ym - b * xm:.4f}, "
          f"s {np.sqrt(s2):.4f} Si/ion")
    print(f"  slope t {b * np.sqrt(sxx / s2):.3f}, g {g:.4f}, "
          f"max statistic {total:.2f}, t^2 {TCRIT**2:.3f}")
    print(f"  Fieller: {kind}, ends {low:.3f}, {high:.3f} sqrt(eV)")
    if kind == "whole line":
        phys = (0.0, x[0])
    elif kind == "two rays":
        assert 0 <= low < x[0] < high
        phys = (0.0, low)
    else:
        phys = (max(0.0, low), min(high, x[0]))
    est = xm - ym / b
    dlo, dhi = delta_interval(x, y)
    print(f"  x0 estimate {est:.3f}, delta {dlo:.3f} to {dhi:.3f} sqrt(eV)")
    print(f"  physical threshold set {phys[0]**2:.2f} to {phys[1]**2:.2f} eV")

# boundedness, judged by refits at remote crossings, against slope p-values
energy = window(10.0)
x = np.sqrt(energy)
bounded_count, trials = 0, 2000
for _ in range(trials):
    y = ideal_yield(energy) + SIGMA * rng.standard_normal(N)
    significant = stats.linregress(x, y).pvalue < 1 - LEVEL
    remote = [refit_statistic(x, y, far) > TCRIT**2 for far in (-1e7, 1e7)]
    assert remote == [significant, significant]
    assert (fieller(x, y)[0] == "interval") == significant
    bounded_count += significant
assert 0 < bounded_count < trials
print(f"random sets: {bounded_count} of {trials} bounded, "
      "all agree with slope test")

# approach to the unbounded regime as the energy window shrinks
print("half-width (eV), slope t, kind, ends (sqrt(eV)):")
for h in (30.0, 20.0, 15.0, 12.0, 10.0):
    x, y = example(window(h))
    kind, low, high, g = fieller(x, y)
    print(f"  {h:.0f}, {TCRIT / np.sqrt(g):.3f}, {kind}, {low:.2f}, {high:.2f}")
h_crit = brentq(lambda h: fieller(*example(window(h)))[3] - 1, 7, 30,
                xtol=1e-12)
x, y = example(window(h_crit * 1.0001))
xm, ym, sxx, b, s2 = fit(x, y)
kind, low, high, g = fieller(x, y)
assert kind == "interval"
assert abs((low - xm) / (-2 * ym / (b * (1 - g))) - 1) < 1e-2
assert fieller(*example(window(h_crit * 0.9999)))[0] == "two rays"
h_zero = brentq(lambda h: fieller(*example(window(h)))[1],
                h_crit * 1.001, 45)
line = stats.linregress(*example(window(h_zero)))
assert abs(abs(line.intercept / line.intercept_stderr) - TCRIT) < 1e-6
assert h_zero > h_crit
print(f"lower limit reaches 0 eV at half-width {h_zero:.3f} eV")
print(f"set becomes unbounded at half-width {h_crit:.3f} eV")
print(f"lower end 0.01 % above that width: {low:.0f} sqrt(eV)")

# repeated-sampling behaviour
print("coverage: Fieller, delta, unbounded share, Fieller if bounded")
for name, energy in (("wide", scans["wide"]), ("93-107 eV", window(7.0)),
                     ("99-101 eV", window(1.0))):
    cover, delta, unbounded, selected = simulate(energy, ideal_yield(energy),
                                                 SIGMA)
    assert abs(cover - LEVEL) < 0.005      # over four Monte Carlo errors
    if name == "wide":
        assert abs(delta - LEVEL) < 0.015 and unbounded < 0.001
    else:
        x = np.sqrt(energy)
        ncp = SLOPE * np.sqrt(np.sum((x - x.mean())**2)) / SIGMA
        share = (stats.nct.cdf(TCRIT, N - 2, ncp)
                 - stats.nct.cdf(-TCRIT, N - 2, ncp))
        assert abs(unbounded - share) < 0.012
    if name == "99-101 eV":
        assert delta < 0.75 and selected < 0.7
    print(f"  {name}: {cover:.3f}, {delta:.3f}, {unbounded:.3f}, "
          f"{selected:.3f}")

# effects left out of the straight-line model
FLUX_RATIO, STICKING, CL_PER_SI = 200.0, 0.3, 3.0
OFFSET, SPREAD = 10.0, 5.0
supply = FLUX_RATIO * STICKING / CL_PER_SI
z = np.linspace(-6, 6, 2001)
weight = np.exp(-z**2 / 2)
weight /= weight.sum()


def limited_supply(energy):
    return ideal_yield(energy) / (1 + ideal_yield(energy) / supply)


def shifted_energy(energy):
    return ideal_yield(energy + OFFSET)


def spread_energy(energy):
    return ideal_yield(energy[:, None] + SPREAD * z) @ weight


print(f"Cl/ion flux ratio {FLUX_RATIO:.0f}, sticking {STICKING}, "
      f"Cl per Si {CL_PER_SI:.0f}")
print(f"omitted plasma potential {OFFSET} V, ion energy spread {SPREAD} eV rms")
print("noise-free fitted threshold wide, narrow (eV); wide coverage:")
for label, law in (("ideal", ideal_yield), ("Cl supply", limited_supply),
                   ("energy offset", shifted_energy),
                   ("energy spread", spread_energy)):
    fitted = []
    for name in ("wide", "narrow"):
        xm, ym, sxx, b, s2 = fit(np.sqrt(scans[name]), law(scans[name]))
        fitted.append((xm - ym / b)**2)
    if label == "ideal":
        assert np.allclose(fitted, E_TH, rtol=1e-8)
    cover = simulate(scans["wide"], law(scans["wide"]), SIGMA)[0]
    print(f"  {label}: {fitted[0]:.2f}, {fitted[1]:.2f}; {cover:.3f}")
mean_wide = ideal_yield(scans["wide"])
relative = SIGMA / mean_wide.mean()
cover = simulate(scans["wide"], mean_wide, relative * mean_wide)[0]
print(f"noise {100 * relative:.2f} % of yield: wide coverage {cover:.3f}")
near = scans["near-threshold"]
print(f"near-threshold mean yield: sharp {ideal_yield(near).mean():.4f}, "
      f"spread {spread_energy(near).mean():.4f} Si/ion")
print("tests ok")
```

Running it gives:

```
slope 0.2 Si/ion/sqrt(eV), threshold 20.0 eV, noise 0.08 Si/ion
points 8, level 0.95, Student critical value 2.4469
[wide] E (eV): 40.00 60.00 80.00 100.00 130.00 160.00 200.00 250.00
  Y (Si/ion): 0.4185 0.5668 0.9184 1.2016 1.3219 1.6034 2.0140 2.2039
  mean x 10.8774 sqrt(eV), Sxx 73.4577 eV, mean Y 1.2811 Si/ion
  b 0.1970 Si/ion/sqrt(eV), a -0.8621, s 0.0762 Si/ion
  slope t 22.171, g 0.0122, max statistic 2754.73, t^2 5.987
  Fieller: interval, ends 3.495, 5.096 sqrt(eV)
  x0 estimate 4.375, delta 3.584 to 5.167 sqrt(eV)
  physical threshold set 12.21 to 25.97 eV
[narrow] E (eV): 93.00 95.00 97.00 99.00 101.00 103.00 105.00 107.00
  Y (Si/ion): 1.0823 0.9669 1.0993 1.1915 1.0515 1.1034 1.2350 1.1104
  mean x 9.9974 sqrt(eV), Sxx 0.4204 eV, mean Y 1.1050 Si/ion
  b 0.1679 Si/ion/sqrt(eV), a -0.5738, s 0.0764 Si/ion
  slope t 1.425, g 2.9478, max statistic 1675.60, t^2 5.987
  Fieller: two rays, ends 7.582, 19.169 sqrt(eV)
  x0 estimate 3.417, delta -7.888 to 14.722 sqrt(eV)
  physical threshold set 0.00 to 57.49 eV
[near-threshold] E (eV): 20.50 20.86 21.21 21.57 21.93 22.29 22.64 23.00
  Y (Si/ion): 0.0591 -0.0690 0.0508 0.1305 -0.0219 0.0177 0.1373 0.0007
  mean x 4.6629 sqrt(eV), Sxx 0.0616 eV, mean Y 0.0381 Si/ion
  b 0.1161 Si/ion/sqrt(eV), a -0.5032, s 0.0764 Si/ion
  slope t 0.377, g 42.0820, max statistic 2.14, t^2 5.987
  Fieller: whole line, ends -inf, inf sqrt(eV)
  x0 estimate 4.334, delta 2.128 to 6.541 sqrt(eV)
  physical threshold set 0.00 to 20.50 eV
random sets: 996 of 2000 bounded, all agree with slope test
half-width (eV), slope t, kind, ends (sqrt(eV)):
  30, 7.074, interval, 1.23, 5.76
  20, 4.599, interval, -2.49, 6.19
  15, 3.374, interval, -11.70, 6.55
  12, 2.642, interval, -72.45, 6.84
  10, 2.155, two rays, 7.09, 55.85
lower limit reaches 0 eV at half-width 24.869 eV
set becomes unbounded at half-width 11.200 eV
lower end 0.01 % above that width: -54996 sqrt(eV)
coverage: Fieller, delta, unbounded share, Fieller if bounded
  wide: 0.952, 0.952, 0.000, 0.952
  93-107 eV: 0.950, 0.890, 0.722, 0.909
  99-101 eV: 0.951, 0.534, 0.946, 0.274
Cl/ion flux ratio 200, sticking 0.3, Cl per Si 3
omitted plasma potential 10.0 V, ion energy spread 5.0 eV rms
noise-free fitted threshold wide, narrow (eV); wide coverage:
  ideal: 20.00, 20.00; 0.949
  Cl supply: 17.09, 17.37; 0.889
  energy offset: 13.48, 13.61; 0.512
  energy spread: 20.10, 20.07; 0.952
noise 6.24 % of yield: wide coverage 0.989
near-threshold mean yield: sharp 0.0381, spread 0.0624 Si/ion
tests ok
```
